# Quantization mass and in-plane mass in a nonparabolic quantum well

**Q:** An electron in a GaAs well has a mass of $0.067\,m_0$ at the bulk band edge. Confinement lifts it into a region where the band is flatter, so it becomes heavier. Why should that take more than one number?

**A:** Because a well measures the band in two ways. The position of a level tests the energy reached by the motion along the normal $z$. The motion in the plane tests how the energy changes when a small wavevector $\mathbf q=(k_x,k_y)$ is added. Each defines a mass, and they need not agree.

Let the bulk conduction band, measured from its edge, be

$$E(\mathbf k)=Ak^2+\alpha_0k^4+\beta_0C,\qquad A=\frac{\hbar^2}{2m},$$

$$C=k_x^2k_y^2+k_y^2k_z^2+k_z^2k_x^2 .$$

Here $m$ is the band-edge mass. I neglect bulk spin splitting, so the band is even in $\mathbf k$. Cubic symmetry allows two independent quartic terms, $\sum_i k_i^4$ and $C$. Since $k^4=\sum_i k_i^4+2C$, the pair $k^4,C$ serves equally well. A band that flattens has $\alpha_0<0$, and $\beta_0$ measures its anisotropy.

**Q:** In a well $k_z$ becomes $-i\,d/dz$, and you then have a fourth-order equation. Are its solutions still sines?

**A:** They are for a flat-bottomed well with hard walls at $z=0$ and $z=L$, normal [001], and one envelope $\psi(z)$. A fourth-order equation needs two conditions at each wall. The first is $\psi=0$. For the second, take the quartic part of the energy in its weak form, with a trial function $\phi$ that vanishes at the walls. Two integrations by parts give

$$\int_0^L\phi''^*\psi''\,dz=\big[\phi'^*\psi''\big]_0^L-\big[\phi^*\psi'''\big]_0^L+\int_0^L\phi^*\psi''''\,dz .$$

The second bracket vanishes because $\phi=0$ there. The slope $\phi'$ is free, so stationarity requires $\psi''=0$ at the walls. The functions $\sin(n\pi z/L)$ satisfy both conditions. For this normal the Hamiltonian contains only even powers of $d/dz$, so each sine is an eigenfunction at every $\mathbf q$, with $k_z=n\pi/L$.

This is a model of the wall. It leaves out barrier penetration and the separate boundary conditions of the valence components. The quartic expansion must also be used at small $k_z$, because at large $k_z$ it turns over and falls without limit.

**Q:** Then define the mass for the level. I could take a slope, a curvature or an energy.

**A:** I take the mass that gives the correct level when put into the parabolic formula:

$$E_n=\frac{\hbar^2k_z^2}{2m_\perp}.$$

This is the quantization mass. Let $\varepsilon=Ak_z^2$ be the level of a parabolic band, and define

$$\alpha'=-\frac{\alpha_0}{A^2},\qquad \beta'=-\frac{\beta_0}{A^2}.$$

At $\mathbf q=0$ the anisotropic term $C$ vanishes. Since $k_z^4=\varepsilon^2/A^2$,

$$E_n=\varepsilon+\alpha_0k_z^4=\varepsilon-\alpha'\varepsilon^2,\qquad
\frac{m}{m_\perp}=\frac{E_n}{\varepsilon}=1-\alpha'\varepsilon .$$

To first order, $m_\perp=m(1+\alpha'\varepsilon)$.

The choice matters. A mass defined by the slope along $z$ obeys $m/m_{\rm slope}=(dE/dk_z)/(2Ak_z)=1-2\alpha'\varepsilon$. One defined by curvature obeys $m/m_{\rm curv}=(d^2E/dk_z^2)/(2A)=1-6\alpha'\varepsilon$. The comparison below refers to the mass defined by the energy.

**Q:** And in the plane? There the electron sits at $\mathbf q=0$, at the bottom of its subband. Why should it notice nonparabolicity at all?

**A:** Because its total wavevector is not zero. Write $q^2=k_x^2+k_y^2$. The quartic terms are

$$k^4=(k_z^2+q^2)^2=k_z^4+2k_z^2q^2+q^4,$$

$$C=k_z^2q^2+k_x^2k_y^2 .$$

Collecting the terms proportional to $q^2$ gives

$$E_n(\mathbf q)=E_n(0)+\big[A+(2\alpha_0+\beta_0)k_z^2\big]q^2+O(q^4).$$

Define the in-plane mass at the subband edge by $\hbar^2/2m_\parallel=dE/d(q^2)$ at $q=0$. Dividing the bracket by $A$, and using $k_z^2=\varepsilon/A$,

$$\frac{m}{m_\parallel}=1+\frac{(2\alpha_0+\beta_0)\varepsilon}{A^2}=1-(2\alpha'+\beta')\varepsilon .$$

To first order, $m_\parallel=m[1+(2\alpha'+\beta')\varepsilon]$. The ratio of the two mass increases is therefore

$$R=\frac{m_\parallel-m}{m_\perp-m}\longrightarrow\frac{2\alpha'+\beta'}{\alpha'}=2+\frac{\beta'}{\alpha'} .$$

For isotropic nonparabolicity, $\beta'=0$ and $R=2$. It is the increase that doubles, not the mass. Both increases vanish as $1/L^2$ in a wide well, and both grow as $n^2$ up the ladder of subbands while first order holds.

**Q:** The 2 comes from squaring a sum. Does it have a physical meaning?

**A:** Yes. Write any isotropic band as $E=F(u)$ with $u=k^2$ and $F(0)=0$. Then

$$\frac{\hbar^2}{2m_\perp}=\frac{F(k_z^2)}{k_z^2}=\frac1{k_z^2}\int_0^{k_z^2}F'(u)\,du,\qquad
\frac{\hbar^2}{2m_\parallel}=F'(k_z^2).$$

The quantization mass contains the average of $F'$ between the band edge and the level. The in-plane mass contains its value at the level. If $F'$ falls linearly, its drop at the end is twice its average drop. Also, $dE/dk=2kF'$, so $m_\parallel=\hbar^2k/(dE/dk)$ at $k=k_z$, which is the slope mass found above.

**Q:** That argument needs a linear fall. What happens when nonparabolicity is strong?

**A:** In general the ratio then changes, but one useful isotropic model keeps it. Take a conduction and a valence state separated by a gap $G$ and coupled by $\sqrt{AG}\,k$. The energies of the matrix

$$\begin{pmatrix}0&\sqrt{AG}\,k\\ \sqrt{AG}\,k&-G\end{pmatrix}$$

satisfy $E(E+G)=AGk^2$, or $E(1+E/G)=Ak^2$. The quantization mass follows at once:

$$\frac{m_\perp}{m}=\frac{Ak_z^2}{E}=1+\frac EG .$$

Differentiating with respect to $u=k^2$ gives $(1+2E/G)\,dE/du=A$, hence

$$\frac{m_\parallel}{m}=\frac{A}{dE/du}=1+\frac{2E}{G}.$$

In terms of the actual level $E$, the increases stand as two to one at every energy of this model. For $m=0.067\,m_0$, $G=1.5$ eV and $L=5$ nm, putting $k_z=\pi/L$ into the upper branch gives $E=198.3$ meV. The increases are $0.1983/1.5=0.132$ and $0.264$.

**Q:** For GaAs you need $\beta_0$. Where does it come from?

**A:** I use the eight-band $\mathbf k\cdot\mathbf p$ model: an $s$-like conduction state and three $p$-like valence states, each with two spins. Let $h=\hbar^2/2m_0$, let $E_g$ be the gap and $\Delta$ the spin-orbit splitting. The coupling of $s$ to the $p$ state along direction $i$ is $Pk_i$, with $P^2=hE_p$. More distant bands add $-hW$ to the valence block, where

$$W_{ii}=(\gamma_1'+4\gamma_2')k_i^2+(\gamma_1'-2\gamma_2')(k^2-k_i^2),$$

$$W_{ij}=6\gamma_3'k_ik_j\quad(i\ne j).$$

The primes mark Luttinger parameters from which the conduction band's contribution has been removed, since the matrix already contains it. At the valence edge that contribution adds $E_p/E_g$ to $\gamma_1+4\gamma_2$ and to $6\gamma_3$, but nothing to $\gamma_1-2\gamma_2$. Solving these conditions gives

$$\gamma_1'=\gamma_1-\frac{E_p}{3E_g},\qquad \gamma_{2,3}'=\gamma_{2,3}-\frac{E_p}{6E_g}.$$

**Q:** Now eliminate the valence states. I want to see what spin-orbit coupling does.

**A:** Let $\mathcal G$ be the operator equal to $g_8=1/E_g$ on the $j=3/2$ states and $g_7=1/(E_g+\Delta)$ on the $j=1/2$ states. Elimination gives, between conduction spinors,

$$E=A_rk^2+P^2\,\mathbf k^{T}\big(\mathcal G^{-1}+E+hW\big)^{-1}\mathbf k ,$$

where $A_r$ holds the free-electron and distant-band terms, chosen so that the total quadratic coefficient is $A$. Expand the inverse to first order in $E+hW$ and put $E=Ak^2$ there. The quartic energy is

$$E_4=-P^2\,\mathbf k^{T}\mathcal G\,(Ak^2+hW)\,\mathcal G\,\mathbf k .$$

Because $\mathbf L\cdot\mathbf S$ equals $1/2$ for $j=3/2$ and $-1$ for $j=1/2$, we can write $\mathcal G=g_0+g_1\mathbf L\cdot\mathbf S$ with

$$g_0=\frac{2g_8+g_7}{3},\qquad g_1=\frac{2(g_8-g_7)}3 .$$

On the $p$ vector, $(L_a)_{ij}=-i\epsilon_{aij}$, so $\mathcal G\mathbf k=g_0\mathbf k+\tfrac i2g_1\,\boldsymbol\sigma\times\mathbf k$. In the product with the real symmetric $W$ the two cross terms cancel. For the last term, the symmetrized product of components $i$ and $j$ of $\boldsymbol\sigma\times\mathbf k$ is $k^2\delta_{ij}-k_ik_j$. Hence

$$\mathbf k^T\mathcal GW\mathcal G\mathbf k=w\,\mathbf k^TW\mathbf k+\frac{g_1^2}{4}k^2\,{\rm Tr}\,W,\qquad w=g_0^2-\frac{g_1^2}{4}.$$

Setting $W=1$ also gives $\mathbf k^T\mathcal G^2\mathbf k=(g_0^2+g_1^2/2)k^2=(2g_8^2+g_7^2)k^2/3$.

It remains to evaluate $W$. With $\sum_i k_i^4=k^4-2C$ and $\sum_i k_i^2(k^2-k_i^2)=2C$,

$$\begin{aligned}
\mathbf k^TW\mathbf k&=(\gamma_1'+4\gamma_2')(k^4-2C)+2(\gamma_1'-2\gamma_2')C+12\gamma_3'C\\
&=(\gamma_1'+4\gamma_2')k^4+12(\gamma_3'-\gamma_2')C ,
\end{aligned}$$

and ${\rm Tr}\,W=3\gamma_1'k^2$. The subtractions in $\gamma_2'$ and $\gamma_3'$ are equal, so $\gamma_3'-\gamma_2'=\gamma_3-\gamma_2$. Reading off the coefficients,

$$\alpha_0=-P^2\Big\{h\Big[w(\gamma_1'+4\gamma_2')+\tfrac34g_1^2\gamma_1'\Big]+\frac A3(2g_8^2+g_7^2)\Big\},$$

$$\beta_0=-12hP^2w(\gamma_3-\gamma_2).$$

In this model the anisotropy of the conduction band is inherited from the warping of the valence band, measured by $\gamma_3-\gamma_2$.

**Q:** Put in GaAs.

**A:** I take these low-temperature parameters as inputs: $E_g=1.519$ eV, $\Delta=0.341$ eV, $E_p=28.8$ eV, $m=0.067\,m_0$ and $(\gamma_1,\gamma_2,\gamma_3)=(6.98,2.06,2.93)$. They give $h=0.0381$ and $A=0.5687$ eV nm², $P^2=1.0973$ eV² nm², $g_0=0.6181$ and $g_1=0.0805$ eV⁻¹. Thus $w=0.6181^2-0.0805^2/4=0.3804$ eV⁻², and

$$\beta_0=-12(0.0381)(1.0973)(0.3804)(0.87)=-0.166\ \text{eV nm}^4 .$$

For $\alpha_0$, the reduced parameters are $\gamma_1'=0.660$ and $\gamma_2'=-1.100$, so $\gamma_1'+4\gamma_2'=-3.740$. The distant-band part of the brace is $-0.054$ and the part containing $A$ is $0.219$, in nm² eV⁻¹. Therefore $\alpha_0=-1.0973\times0.165=-0.181$ eV nm⁴. Division by $-A^2$ gives $\alpha'=0.560$ and $\beta'=0.513$ eV⁻¹, so

$$R=2+\frac{0.513}{0.560}=2.92 .$$

For GaAs the ratio is therefore about three. The decimals belong to the chosen parameters and the model, not to the material: with the other inputs fixed, lowering $E_p$ to 25 or 22 eV lowers the ratio to about 2.75 or 2.66.

**Q:** How large are the masses in a real width, and does the quartic expansion suffice?

**A:** Take $L=10$ nm and $n=1$. Then $k_z=0.3142$ nm⁻¹ and $\varepsilon=56.12$ meV. The first-order increases are

$$\alpha'\varepsilon=0.0314,\qquad(2\alpha'+\beta')\varepsilon=1.6333\times0.05612=0.0917 .$$

To go beyond the quartic terms, I diagonalize the $8\times8$ matrix at $k_z=\pi/L$, keep the same one-envelope quantization rule, and obtain $m_\parallel$ from finite differences in $q$:

- $L=10$ nm: level 54.47 meV, increases 3.03% and 9.08%, $R=2.99$.
- $L=20$ nm: level 13.92 meV, increases 0.78% and 2.29%, $R=2.94$.
- $L=100$ nm: level 0.56 meV, increases 0.03% and 0.09%, $R=2.92$.

At 10 nm the masses are $m_\perp=0.0690\,m_0$ and $m_\parallel=0.0731\,m_0$. The ratio approaches the quartic result as the well widens.

Setting $\gamma_3=\gamma_2$ in the same matrix isolates the effect of warping. At 10 nm, $m_\perp$ does not change, because $\gamma_3'$ enters only through products $k_ik_j$ that vanish along [001]. The in-plane increase falls from 9.08% to 6.05%, and the ratio to 1.99. It is not exactly two at this width because two is the first-order limit. The quartic band alone gives $2(1-\alpha'\varepsilon)/(1-2\alpha'\varepsilon)=2.07$, and terms beyond the quartic bring this down to 1.99.

**Q:** Would a well grown along [111] also give three?

**A:** No. Put $\mathbf k=k_z\hat{\mathbf n}+\mathbf q$, with $\hat{\mathbf n}=(1,1,1)/\sqrt3$, $k_z$ now along the normal, and $\sum_i q_i=0$. Then

$$\sum_i\Big(\frac{k_z}{\sqrt3}+q_i\Big)^4=\frac{k_z^4}{3}+2k_z^2q^2+O(q^3).$$

Using $C=(k^4-\sum_i k_i^4)/2$, the terms $2k_z^2q^2$ cancel and $C=k_z^4/3+O(q^3)$. Anisotropy now acts on the level and leaves the subband-edge mass alone:

$$R_{111}=\frac{2\alpha'}{\alpha'+\beta'/3}=\frac{2}{1+\beta'/(3\alpha')}=1.53 .$$

The value near three therefore belongs to the [001] normal.

**Q:** And if the well has no flat bottom?

**A:** Then even the isotropic factor two can fail. Return to [001] and a smooth potential $V(z)$, and take as the model the one-band operator $E(\mathbf k)+V(z)$, with the same quartic coefficients everywhere. Let $T=Ak_z^2$ be the kinetic-energy operator along $z$. First-order perturbation theory shifts the level by $\alpha_0\langle k_z^4\rangle=-\alpha'\langle T^2\rangle$. Let $m_\perp$ now be the mass that reproduces this level in the same potential with a parabolic band. A fractional mass increase $\delta_\perp$ changes the level by $-\delta_\perp\langle T\rangle$. Equating the shifts, and averaging the cross term for the in-plane motion,

$$\delta_\perp=\alpha'\frac{\langle T^2\rangle}{\langle T\rangle},\qquad
\delta_\parallel=(2\alpha'+\beta')\langle T\rangle,$$

$$R=\Big(2+\frac{\beta'}{\alpha'}\Big)\frac{\langle T\rangle^2}{\langle T^2\rangle}.$$

A hard-wall sine has one value of $k_z^2$, so $\langle T^2\rangle=\langle T\rangle^2$ and the earlier result returns. In general $\langle T^2\rangle\ge\langle T\rangle^2$, so for this operator, at this order, the isotropic ratio is at most two.

The ground state of a harmonic potential has a Gaussian momentum distribution, for which $\langle k_z^4\rangle=3\langle k_z^2\rangle^2$. The isotropic ratio of the one-band operator is then $2/3$: in it the quantization mass rises more than the in-plane mass. High-momentum components weigh heavily in $\langle T^2\rangle$, which sets the level shift, while the in-plane mass sees only the mean of $T$.

These numbers belong to the one-band operator, which ignores how $V$ acts on the valence states. Take the two-band model above, with one valence state for each direction of $\mathbf k$ and $\alpha'=1/G$, and let both band edges follow $V$. Elimination gives the kinetic operator $Ak_z[1+(E-V)/G]^{-1}k_z$. Its first-order shift is $-\alpha'A\int(E-V)|\psi'|^2dz=-\alpha'\big(\langle T^2\rangle-\tfrac12A\langle V''\rangle\big)$, using $T\psi=(E-V)\psi$ and two integrations by parts. The new term is of the same order as the old one. For a harmonic ground state $\langle T^2\rangle=3(\hbar\omega)^2/16$ and $\tfrac12A\langle V''\rangle=(\hbar\omega)^2/4$, so the level rises. Then $\delta_\perp=-\alpha'\hbar\omega/4$, $\delta_\parallel=\alpha'\hbar\omega/2$ and $R=-2$. If instead the valence edge stays flat, $\delta_\perp=\alpha'\hbar\omega/2$, $\delta_\parallel=3\alpha'\hbar\omega/4$ and $R=3/2$. In a smooth potential the bulk coefficients alone do not fix the ratio.

**Q:** So what should I use for a GaAs well between finite barriers?

**A:** Having most of the electron in a flat GaAs layer is not enough to carry the hard-wall ratio over, because $m_\perp$ must now be defined with the barrier in view. Take the isotropic two-band model with $m=0.067\,m_0$, $G=1.5$ eV and the same coupling in both layers, a conduction step of 0.25 eV, a valence step of 0.12 eV and $L=20$ nm, where 99% of the conduction envelope lies in the well. If the barrier keeps its mass at the energy of the level and only the well's mass is fitted to the level, the ratio is 1.92, near the hard-wall two. If a single mass is fitted to well and barrier together, it is 0.72. The in-plane increase itself is 1.3%, against about 1.9% for hard walls of the same width. Penetration changes $k_z$ and brings in the mass and nonparabolicity of the barrier, so a quantitative value needs a calculation with those included. Strain, bulk spin splitting and interactions between electrons are also absent here.
